# The Ward–Takahashi Identity from Longitudinal Photon Insertions: a program that tests the result

```python
"""
Ward-Takahashi identity by insertion of a longitudinal photon.

Result under test, with D(p) = 1/(pslash - m) and charges stripped off:
  open line:   sum of all insertions of kslash = L(p) - L(p+k)
  closed loop: sum of all insertions = integral of F(l) - F(l+k), which is
               zero only if the integration variable may be shifted
  one loop:    k.Vertex(p+k,p) = Sigma(p) - Sigma(p+k)   (Euclidean form)
L is the fermion line without the insertion, F the loop integrand without it.
Euclidean propagator: S(l) = 1/(i lslash + m), inserted vertex i kslash.
All momenta and masses are in units of the fermion mass m = 1.
"""
import numpy as np
from scipy.integrate import quad

I2, I4 = np.eye(2), np.eye(4)
pauli = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
gamma = [np.kron(pauli[2], I2).astype(complex)]
gamma += [np.kron(1j * pauli[1], s) for s in pauli]
metric = np.array([1.0, -1.0, -1.0, -1.0])
mass = 1.0


def slash(v):
    return sum(metric[a] * v[a] * gamma[a] for a in range(4))


def D(p):
    return np.linalg.inv(slash(p) - mass * I4)


def plain_line(momenta, vertices):
    out = D(momenta[0])
    for p, v in zip(momenta[1:], vertices):
        out = D(p) @ v @ out
    return out


def inserted_line(momenta, vertices, k, place):
    """Photon k enters on the propagator number 'place'."""
    out = None
    for i, p in enumerate(momenta):
        if i < place:
            factor = D(p)
        elif i == place:
            factor = D(p + k) @ slash(k) @ D(p)
        else:
            factor = D(p + k)
        out = factor if i == 0 else factor @ vertices[i - 1] @ out
    return out


# ---- open line: random lines with zero to four other vertices
rng = np.random.default_rng(7)
for n in range(5):
    moms = [rng.normal(size=4) for _ in range(n + 1)]
    verts = [slash(rng.normal(size=4)) for _ in range(n)]
    k = rng.normal(size=4)
    terms = [inserted_line(moms, verts, k, j) for j in range(n + 1)]
    ends = plain_line(moms, verts) - plain_line([p + k for p in moms], verts)
    scale = max(np.abs(t).max() for t in terms)
    assert np.abs(sum(terms) - ends).max() < 1e-9 * scale

# ---- open line: worked numbers
p0 = np.array([0.5, 0.0, 0.0, 0.2])
q1 = np.array([0.3, 0.1, 0.0, 0.0])
q2 = np.array([-0.2, 0.0, 0.4, 0.0])
k = np.array([0.4, 0.0, 0.3, 0.1])
moms, verts = [p0, p0 + q1, p0 + q1 + q2], [gamma[0], gamma[0]]
print("OPEN LINE, two gamma^0 vertices; quarter traces, units m=1")
print("p, q1 (E,x,y,z) [m]:", p0, q1)
print("q2, k (E,x,y,z) [m]:", q2, k)
total = 0
for j in range(3):
    value = np.trace(inserted_line(moms, verts, k, j)).real / 4
    total += value
    print(f"insertion {j} [m^-3]: {value:.6f}")
left = np.trace(plain_line(moms, verts)).real / 4
right = np.trace(plain_line([p + k for p in moms], verts)).real / 4
assert abs(total - left + right) < 1e-10 * max(1, abs(left), abs(right))
print(f"sum of insertions [m^-3]: {total:.6f}")
print(f"L(p), L(p+k) [m^-3]: {left:.6f}, {right:.6f}")
print(f"L(p)-L(p+k) [m^-3]: {left-right:.6f}")

# ---- Compton scattering with the incoming polarization replaced by k
omega = 1.0
omega_out = omega / (1 + omega / mass)       # scattering angle 90 degrees
p_in = np.array([mass, 0, 0, 0])
k_in = omega * np.array([1.0, 0, 0, 1.0])
k_out = omega_out * np.array([1.0, 1.0, 0, 0])
p_out = p_in + k_in - k_out
assert abs(np.sum(metric * p_out**2) - mass**2) < 1e-12
eps_out = slash(np.array([0, 0, 0, 1.0]))


def spinor_up(p):
    chi = np.array([1.0, 0.0], complex)
    sp = sum(p[i + 1] * pauli[i] for i in range(3))
    root = np.sqrt(p[0] + mass)
    return np.concatenate([root * chi, sp @ chi / root])


u_in, ubar = spinor_up(p_in), spinor_up(p_out).conj() @ gamma[0]


def compton(delta):
    p = p_in + np.array([delta, 0, 0, 0])
    absorb_first = ubar @ eps_out @ D(p + k_in) @ slash(k_in) @ u_in
    emit_first = ubar @ slash(k_in) @ D(p - k_out) @ eps_out @ u_in
    return absorb_first.real, emit_first.real


a, b = compton(0.0)
assert abs(a) > 0.1 and abs(a + b) < 1e-12
off1, off2 = sum(compton(0.01)), sum(compton(0.001))
assert abs(off2) > 1e-5 and abs(off1 / off2 - 10) < 0.5
print("COMPTON, electron at rest, 90 degrees, spin up to spin up")
print(f"photon energy in, out [m]: {omega:.3f}, {omega_out:.3f}")
print(f"absorb-first diagram [m]: {a:.6f}")
print(f"emit-first diagram [m]: {b:.6f}")
print(f"|sum| below 1e-12 [m]: {abs(a+b) < 1e-12}")
print(f"sum, energy off shell by 0.01 m [m]: {off1:.6f}")
print(f"sum, energy off shell by 0.001 m [m]: {off2:.6f}")

# ---- Euclidean integrals; external momenta lie along axis 4
g4 = gamma[0]
gE = [-1j * gamma[i] for i in (1, 2, 3)] + [g4]
g1 = gE[0]
for i in range(4):
    for j in range(4):
        anti = gE[i] @ gE[j] + gE[j] @ gE[i]
        assert np.allclose(anti, 2 * (i == j) * I4)


def ball(radius, nr=240, na=60):
    """Points (l4, l_perp) and weights of d^4l/(2 pi)^4 in a ball."""
    x, w = np.polynomial.legendre.leggauss(nr)
    top = np.arcsinh(radius)
    t, wt = top * (x + 1) / 2, top * w / 2
    r, wr = np.sinh(t), wt * np.cosh(t)
    th = np.pi * np.arange(1, na + 1) / (na + 1)
    wa = np.pi / (na + 1) * np.sin(th)**2
    weight = 4 * np.pi * np.outer(wr * r**3, wa) / (2 * np.pi)**4
    return (np.outer(r, np.cos(th)).ravel(),
            np.outer(r, np.sin(th)).ravel(), weight.ravel())


def S_euclid(l4, l1, m, l2=None):
    l2 = np.zeros_like(l4) if l2 is None else l2
    top = m * I4 - 1j * (l4[:, None, None] * g4 + l1[:, None, None] * g1
                         + l2[:, None, None] * gE[1])
    return top / (l4**2 + l1**2 + l2**2 + m**2)[:, None, None]


def loop_insertions(vertices, radius, m, kE):
    """Separate insertions, over i, in a loop with the given vertices.

    Vertices are gamma_4 or gamma_1.  The part of l perpendicular to k is
    averaged over its angle to axis 1; four nodes are exact here, because
    the denominators do not depend on that angle.
    """
    n = len(vertices)
    l4, lp, w = ball(radius, na=40)
    c, wc = np.polynomial.legendre.leggauss(4)
    l4 = np.repeat(l4, 4)
    l1 = np.outer(lp, c).ravel()
    l2 = np.outer(lp, np.sqrt(1 - c**2)).ravel()
    w = np.outer(w, wc / 2).ravel()
    S, Sk = S_euclid(l4, l1, m, l2), S_euclid(l4 + kE, l1, m, l2)
    vals = []
    for j in range(n):
        M = S
        for v in vertices[:j]:
            M = S @ (v @ M)
        M = (1j * kE * g4) @ M
        for v in vertices[j:]:
            M = v @ (Sk @ M)
        z = np.sum(w * np.trace(M, axis1=1, axis2=2))
        assert abs(z.real) < 1e-8 * max(1, abs(z))
        vals.append(z.imag)
    return np.array(vals)


kE = 1.0
print("CLOSED LOOPS, Euclidean ball cutoff, k=1 m, values over i")
for R in (20.0, 40.0, 80.0):
    got = loop_insertions([g4], R, mass, kE).sum()
    law = kE * ((R**2 - mass**2) / 2 - kE**2 / 6) / (4 * np.pi**2)
    assert abs(got - law) < 0.1 / R**2 + 1e-8
    print(f"n=1, cutoff {R:.0f} m: integral, law [m^3]: {got:.6f}, {law:.6f}")

three_law = kE / (8 * np.pi**2)
for name, vs, law in (("all along k", [g4] * 3, three_law),
                      ("two perpendicular to k", [g4, g1, g1],
                       kE / (24 * np.pi**2))):
    three = loop_insertions(vs, 80.0, mass, kE)
    assert abs(three.sum() - law) < 1e-4
    print(f"n=3, cutoff 80 m, {name}, insertions [m]:",
          " ".join(f"{v:.6f}" for v in three))
    print(f"  sum, surface law [m]: {three.sum():.6f}, {law:.6f}")

five = loop_insertions([g4, g1, g1, g1, g1], 1000.0, mass, kE)
assert np.abs(five).max() > 1e-5
assert abs(five.sum()) < 1e-3 * np.abs(five).max()
print("n=5, cutoff 1000 m, four perpendicular to k, insertions [m^-1]:")
print(" ", " ".join(f"{v:.4e}" for v in five))
print(f"n=5 |sum| / largest insertion: "
      f"{abs(five.sum())/np.abs(five).max():.1e}")

# ---- Pauli-Villars fields: weights and squared masses
weights, masses2 = np.array([1.0, -2.0, 1.0]), np.array([1.0, 5.0, 9.0])
assert weights.sum() == 0 and weights @ masses2 == 0


def regulated(n, radius, cs, m2s):
    return sum(c * loop_insertions([g4] * n, radius, np.sqrt(m2), kE).sum()
               for c, m2 in zip(cs, m2s))


one_field = regulated(1, 80.0, [1, -1], [1, 9])
one_law = kE * (9 - 1) / (8 * np.pi**2)
assert abs(one_field - one_law) < 1e-3
pv40 = regulated(1, 40.0, weights, masses2)
pv80 = regulated(1, 80.0, weights, masses2)
assert abs(pv80) < 1e-3 and abs(pv40 / pv80 - 4) < 0.2
pv_three = regulated(3, 80.0, weights, masses2)
assert abs(pv_three) < 0.02 * three_law
print("PV weights; squared masses [m^2]:", weights, masses2)
print(f"n=1, one regulator of mass 3 m, cutoff 80 m [m^3]: {one_field:.6f}")
print(f"its surface law [m^3]: {one_law:.6f}")
print(f"n=1, two regulators, cutoff 40 m [m^3]: {pv40:.3e}")
print(f"n=1, two regulators, cutoff 80 m [m^3]: {pv80:.3e}")
print(f"n=3, two regulators, cutoff 80 m [m]: {pv_three:.3e}")

# ---- one-loop vertex by direct integration, self-energy by parameters
photon_mass, photon_regulator = 1.0, 3.0


def vertex(p, kv):
    """Coefficients of 1 and gamma_4 in the vertex with i gamma_4 inserted."""
    q4, qp, w = ball(1e4, nr=320)
    q2 = q4**2 + qp**2
    photon = 1 / (q2 + photon_mass**2) - 1 / (q2 + photon_regulator**2)
    core = (S_euclid(q4 + p + kv, qp, mass) @ (1j * g4)
            @ S_euclid(q4 + p, qp, mass))
    core = np.einsum('a,aij->ij', w * photon, core)
    M = sum(g @ core @ g for g in gE)
    return np.array([np.trace(M), np.trace(g4 @ M)]) / 4


def sigma(p):
    """Coefficients of 1 and gamma_4 in the one-loop self-energy."""
    def log_ratio(x):
        base = x * (1 - x) * p**2 + x * mass**2
        return np.log((base + (1 - x) * photon_regulator**2)
                      / (base + (1 - x) * photon_mass**2))
    one = quad(lambda x: 4 * mass * log_ratio(x), 0, 1,
               epsabs=1e-13, epsrel=1e-13)[0]
    vec = quad(lambda x: 2 * p * (1 - x) * log_ratio(x), 0, 1,
               epsabs=1e-13, epsrel=1e-13)[0]
    return np.array([one, 1j * vec]) / (16 * np.pi**2)


pE = 1.0
lhs, rhs = kE * vertex(pE, kE), sigma(pE) - sigma(pE + kE)
assert np.abs(lhs - rhs).max() < 1e-7 and np.abs(rhs).min() > 1e-5
h = 1e-4
lhs0 = vertex(pE, 0.0)
rhs0 = -(sigma(pE + h) - sigma(pE - h)) / (2 * h)
assert np.abs(lhs0 - rhs0).max() < 1e-7
print("ONE-LOOP VERTEX, Euclidean, e^2 stripped, p=k=1 m")
print(f"photon mass, regulator mass [m]: {photon_mass}, {photon_regulator}")
print(f"unit part: k.vertex, Sigma difference [m]: "
      f"{lhs[0].real:.8f}, {rhs[0].real:.8f}")
print(f"gamma_4 part over i: same pair [m]: "
      f"{lhs[1].imag:.8f}, {rhs[1].imag:.8f}")
print(f"k=0 unit part: vertex, -dSigma/dp: "
      f"{lhs0[0].real:.8f}, {rhs0[0].real:.8f}")
print(f"k=0 gamma_4 part over i: same pair: "
      f"{lhs0[1].imag:.8f}, {rhs0[1].imag:.8f}")
print("success")
```

Output:

```
OPEN LINE, two gamma^0 vertices; quarter traces, units m=1
p, q1 (E,x,y,z) [m]: [0.5 0.  0.  0.2] [0.3 0.1 0.  0. ]
q2, k (E,x,y,z) [m]: [-0.2  0.   0.4  0. ] [0.4 0.  0.3 0.1]
insertion 0 [m^-3]: -49.092817
insertion 1 [m^-3]: -45.370773
insertion 2 [m^-3]: 6.290483
sum of insertions [m^-3]: -88.173107
L(p), L(p+k) [m^-3]: -8.099813, 80.073294
L(p)-L(p+k) [m^-3]: -88.173107
COMPTON, electron at rest, 90 degrees, spin up to spin up
photon energy in, out [m]: 1.000, 0.500
absorb-first diagram [m]: -0.894427
emit-first diagram [m]: 0.894427
|sum| below 1e-12 [m]: True
sum, energy off shell by 0.01 m [m]: 0.019730
sum, energy off shell by 0.001 m [m]: 0.002008
CLOSED LOOPS, Euclidean ball cutoff, k=1 m, values over i
n=1, cutoff 20 m: integral, law [m^3]: 5.049204, 5.049172
n=1, cutoff 40 m: integral, law [m^3]: 20.247358, 20.247350
n=1, cutoff 80 m: integral, law [m^3]: 81.040062, 81.040060
n=3, cutoff 80 m, all along k, insertions [m]: 0.004222 0.004222 0.004222
  sum, surface law [m]: 0.012665, 0.012665
n=3, cutoff 80 m, two perpendicular to k, insertions [m]: 0.069655 0.066871 -0.132304
  sum, surface law [m]: 0.004222, 0.004222
n=5, cutoff 1000 m, four perpendicular to k, insertions [m^-1]:
  1.3924e-03 9.0673e-04 -4.5982e-03 7.6832e-03 -5.3841e-03
n=5 |sum| / largest insertion: 2.3e-16
PV weights; squared masses [m^2]: [ 1. -2.  1.] [1. 5. 9.]
n=1, one regulator of mass 3 m, cutoff 80 m [m^3]: 0.101163
its surface law [m^3]: 0.101321
n=1, two regulators, cutoff 40 m [m^3]: 2.511e-04
n=1, two regulators, cutoff 80 m [m^3]: 6.319e-05
n=3, two regulators, cutoff 80 m [m]: -2.951e-08
ONE-LOOP VERTEX, Euclidean, e^2 stripped, p=k=1 m
photon mass, regulator mass [m]: 1.0, 3.0
unit part: k.vertex, Sigma difference [m]: 0.00595192, 0.00595192
gamma_4 part over i: same pair [m]: -0.00733129, -0.00733129
k=0 unit part: vertex, -dSigma/dp: 0.00514263, 0.00514263
k=0 gamma_4 part over i: same pair: -0.00917937, -0.00917937
success
```
